# Equal neutron reflectivities of a film and its depth-reversed copy: a numerical check

```python
# RESULT UNDER TEST
# A film with real scattering-length density rho(z), 0<z<L, and equal media on
# both sides has the same neutron reflectivity as its depth-reversed copy.
# Normal equation: psi'' = (U - k^2) psi, U = 4 pi rho, k = q/2.
# In front psi = exp(ikz) + r exp(-ikz); behind psi = t exp(ikz).
# M = [[A,B],[C,D]] carries (psi, psi'/k) from z=0 to z=L.
# r = N/Q, N = (B+C)+i(D-A), Q = (B-C)+i(A+D); reversal gives N -> conj(N).
# Lengths are in nm, scattering-length densities in nm^-2.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm


def layer_matrix(k, u, d):
    p = np.sqrt(k * k - u + 0j)
    c, s = np.cos(p * d), np.sin(p * d)
    return np.array([[c, k * s / p], [-p * s / k, c]])


def stack_matrix(k, layers):
    total = np.eye(2, dtype=complex)
    for u, d in layers:
        total = layer_matrix(k, u, d) @ total
    return total


def amplitude(k, matrix, u_back=0.0):
    (a, b), (c, d) = matrix
    g = np.sqrt(k * k - u_back + 0j) / k
    return ((1j * g * (a + 1j * b) - (c + 1j * d))
            / (c - 1j * d - 1j * g * (a - 1j * b)))


def numerator(matrix):
    (a, b), (c, d) = matrix
    return (b + c) + 1j * (d - a)


def curve(q_values, layers, u_back=0.0):
    return np.array([abs(amplitude(q / 2, stack_matrix(q / 2, layers),
                                   u_back))**2 for q in q_values])


def integral_scattering(k, u, h):
    """Solve the scattering integral equation on cell midpoints."""
    z = (np.arange(len(u)) + 0.5) * h
    green = np.exp(1j * k * abs(z[:, None] - z[None, :])) / (2j * k)
    psi = np.linalg.solve(np.eye(len(u)) - h * green * u[None, :],
                          np.exp(1j * k * z))
    r = h * np.sum(np.exp(1j * k * z) * u * psi) / (2j * k)
    t = 1 + h * np.sum(np.exp(-1j * k * z) * u * psi) / (2j * k)
    return r, t


def sampled(layers, h):
    return np.concatenate([np.full(int(round(d / h)), u) for u, d in layers])


def integrated_matrix(k, potential, length):
    def rhs(z, y):
        w = (potential(z) - k * k) / k
        return [k * y[1], w * y[0], k * y[3], w * y[2]]
    y = solve_ivp(rhs, (0, length), [1, 0, 0, 1], method="DOP853",
                  rtol=1e-11, atol=1e-13).y[:, -1]
    return np.array([[y[0], y[2]], [y[1], y[3]]])


# Symbolic matching at the two faces, with unit determinant imposed.
A, B, C = sp.symbols("A B C", real=True, nonzero=True)
D = (1 + B * C) / A
rs, ts = sp.symbols("r tau")
sol = sp.solve([A * (1 + rs) + sp.I * B * (1 - rs) - ts,
                C * (1 + rs) + sp.I * D * (1 - rs) - sp.I * ts],
               [rs, ts], dict=True)[0]
Ns = (B + C) + sp.I * (D - A)
Qs = (B - C) + sp.I * (A + D)
Ss = A**2 + B**2 + C**2 + D**2
r_conj = sol[rs].xreplace({sp.I: -sp.I})
for expression in (sol[rs] - Ns / Qs, sol[ts] - 2 * sp.I / Qs,
                   sol[rs] * r_conj - (Ss - 2) / (Ss + 2)):
    top, _ = sp.fraction(sp.together(expression))
    assert sp.expand(top) == 0

# Inputs: rough typical nickel values and a chosen film geometry.
lattice, b_nuc = 0.352, 10.3e-6
sigma_abs_ref, lambda_ref, sigma_inc = 4.5, 0.18, 5.2
moment = 0.6
wavelength, d1, d2, fill, pore_xi = 0.5, 20.0, 30.0, 0.6, 2.0
L = d1 + d2
density = 4 / lattice**3
rho1 = density * b_nuc
rho2 = fill * rho1
u1, u2 = 4 * np.pi * rho1, 4 * np.pi * rho2
film = [(u1, d1), (u2, d2)]
back = film[::-1]
h = 0.1
table_q = [0.1, 0.2, 0.3, 0.5, 1.0]

# Bilayer amplitudes from the integral equation against the matrix result.
# The midpoint rule has an error of order U h^2, hence the 2e-4 tolerance.
err_r = err_R = err_phase = err_flux = 0.0
for q in table_q:
    k = q / 2
    m = stack_matrix(k, film)
    r_f, t_f = integral_scattering(k, sampled(film, h), h)
    r_b, t_b = integral_scattering(k, sampled(back, h), h)
    n = numerator(m)
    err_r = max(err_r, abs(r_f - amplitude(k, m)),
                abs(r_b - amplitude(k, stack_matrix(k, back))))
    err_R = max(err_R, abs(abs(r_f)**2 - abs(r_b)**2))
    err_phase = max(err_phase, abs(r_b - r_f * np.conj(n) / n))
    err_flux = max(err_flux, abs(abs(r_f)**2 + abs(t_f)**2 - 1))
    tau = t_f * np.exp(1j * k * L)
    assert abs(r_b + np.conj(r_f) * tau / np.conj(tau)) < 1e-8
    assert abs(t_f - t_b) < 1e-9
    k1, k2 = np.sqrt(k * k - u1 + 0j), np.sqrt(k * k - u2 + 0j)
    gen = [np.array([[0, k], [(u - k * k) / k, 0]]) for u in (u1, u2)]
    direct = expm(d2 * gen[1]) @ expm(d1 * gen[0])
    closed = (k2 / k1 - k1 / k2) * np.sin(k1 * d1) * np.sin(k2 * d2)
    assert abs(direct[0, 0] - direct[1, 1] - closed) < 1e-9
assert err_r < 2e-4 and err_phase < 4e-4
assert err_R < 1e-9 and err_flux < 1e-9


# Smooth asymmetric profile, including a region of negative density.
def smooth(z):
    return 4e-4 * np.pi * (8 * np.exp(-((z - 15) / 8)**2) + 3 * z / L - 1)


err_swap = err_smooth = err_smooth_R = 0.0
zmid = (np.arange(int(round(L / h))) + 0.5) * h
for k in (0.06, 0.15, 0.35):
    m = integrated_matrix(k, smooth, L)
    mr = integrated_matrix(k, lambda z: smooth(L - z), L)
    swapped = np.array([[m[1, 1], m[0, 1]], [m[1, 0], m[0, 0]]])
    err_swap = max(err_swap, np.max(abs(mr - swapped)))
    rf, rb = amplitude(k, m), amplitude(k, mr)
    err_smooth_R = max(err_smooth_R, abs(abs(rf)**2 - abs(rb)**2))
    ri, _ = integral_scattering(k, smooth(zmid), h)
    err_smooth = max(err_smooth, abs(ri - rf))
assert err_swap < 1e-7 and err_smooth_R < 1e-7 and err_smooth < 2e-4

# Weak-film formula: its error must be second order in the potential.
k = 0.3
re = quad(lambda z: smooth(z) * np.cos(2 * k * z), 0, L, limit=200)[0]
im = quad(lambda z: smooth(z) * np.sin(2 * k * z), 0, L, limit=200)[0]
born = np.exp(-1j * k * L) * (re + 1j * im) / k
weak_errors = []
for scale in (1e-2, 1e-3):
    m = integrated_matrix(k, lambda z: scale * smooth(z), L)
    weak_errors.append(abs(numerator(m) - scale * born))
weak_ratio = weak_errors[0] / weak_errors[1]
assert abs(weak_ratio - 100) < 5

# Isolated wavevectors at which one layer is one half-wave thick.
q_same = [2 * np.sqrt((np.pi / d)**2 + u) for u, d in film]
R_same = []
for q in q_same:
    rf, _ = integral_scattering(q / 2, sampled(film, h), h)
    rb, _ = integral_scattering(q / 2, sampled(back, h), h)
    assert abs(rf - rb) < 4e-4 and abs(rf)**2 > 0.002
    R_same.append(abs(rf)**2)

# Strong absorption in one layer must break the equality, but not t = t_rev.
lossy = [(u1 * (1 - 0.1j), d1), (u2, d2)]
strong_loss = 0.0
for q in table_q:
    rf, tf = integral_scattering(q / 2, sampled(lossy, h), h)
    rb, tb = integral_scattering(q / 2, sampled(lossy[::-1], h), h)
    assert abs(tf - tb) < 1e-9
    strong_loss = max(strong_loss, abs(abs(rf)**2 - abs(rb)**2))
assert strong_loss > 0.01

# Sizes of neglected effects on a common q grid.
q_grid = np.linspace(0.05, 1.5, 600)
R_film, R_back = curve(q_grid, film), curve(q_grid, back)
assert np.max(abs(R_film - R_back)) < 1e-9
barn = 1e-10
sigma_loss = (sigma_abs_ref * wavelength / lambda_ref + sigma_inc) * barn
im1 = density * sigma_loss / (2 * wavelength)
variance = rho1**2 * fill * (1 - fill)
pore_loss = 2 * wavelength**2 * variance * pore_xi
k0 = 2 * np.pi / wavelength


def pore_angle(theta):
    x = 2 * k0 * np.sin(theta / 2) * pore_xi
    return (2 * np.pi * np.sin(theta) * variance
            * 8 * np.pi * pore_xi**3 / (1 + x * x)**2)


pore_direct = (quad(pore_angle, 0, 0.2, epsabs=0, epsrel=1e-9)[0]
               + quad(pore_angle, 0.2, np.pi, epsabs=0, epsrel=1e-9)[0])
assert abs(pore_direct / pore_loss - 1) < 0.01
im_pore = pore_loss / (2 * wavelength)
im2 = fill * im1 + im_pore
real_film = [(u1 - 4j * np.pi * im1, d1), (u2 - 4j * np.pi * im2, d2)]
loss_gap = np.max(abs(curve(q_grid, real_film)
                      - curve(q_grid, real_film[::-1])))

r_e = const.physical_constants["classical electron radius"][0] * 1e9
gamma_n = abs(const.physical_constants[
    "neutron mag. mom. to nuclear magneton ratio"][0])
b_mag = gamma_n * r_e * moment / 2
magnetic_changes = []
for sign in (1, -1):
    factor = 1 + sign * b_mag / b_nuc
    spin_film = [(u * factor, d) for u, d in film]
    R_spin = curve(q_grid, spin_film)
    assert np.max(abs(R_spin - curve(q_grid, spin_film[::-1]))) < 1e-9
    magnetic_changes.append(np.max(abs(R_spin - R_film)))

rho_sub = 2e-4
u_sub = 4 * np.pi * rho_sub
sub_gap = np.max(abs(curve(q_grid, film, u_sub)
                     - curve(q_grid, back, u_sub)))
ref_d = 10.0
reference = [(u1, ref_d)]
ref_gap = np.max(abs(curve(q_grid, reference + film)
                     - curve(q_grid, reference + back)))
assert sub_gap > 0.01 and ref_gap > 0.01
angle_error = 0.005
theta_grid = np.arcsin(q_grid * wavelength / (4 * np.pi))
q_shifted = 4 * np.pi / wavelength * np.sin(
    theta_grid + np.deg2rad(angle_error))
angle_gap = np.max(abs(curve(q_shifted, back) - R_film))
V_neV = (2 * np.pi * const.hbar**2 * rho1 * 1e18
         / const.m_n / const.e * 1e9)
gravity_neV = const.m_n * const.g * L * 1e-9 / const.e * 1e9

print(f"Ni lattice parameter, rough: {lattice:.3f} nm")
print(f"Ni nuclear scattering length, rough: {b_nuc*1e6:.1f} fm")
print(f"Dense, porous thickness: {d1:.0f}, {d2:.0f} nm; filling {fill:.1f}")
print(f"Neutron wavelength: {wavelength:.2f} nm")
print(f"Ni number density: {density:.2f} nm^-3")
print(f"rho dense, porous: {rho1:.4e}, {rho2:.4e} nm^-2")
print(f"U dense, porous: {u1:.6f}, {u2:.6f} nm^-2")
print(f"Dense Ni optical potential: {V_neV:.1f} neV")
print(f"Dense Ni critical q: {2*np.sqrt(u1):.4f} nm^-1")
q0 = 0.3
k = q0 / 2
m = stack_matrix(k, film).real
n = numerator(m)
Q = (m[0, 1] - m[1, 0]) + 1j * (m[0, 0] + m[1, 1])
theta0 = np.rad2deg(np.arcsin(q0 * wavelength / (4 * np.pi)))
print(f"Main example q, k: {q0:.2f}, {k:.2f} nm^-1; angle {theta0:.3f} deg")
print(f"k1, k2: {np.sqrt(k*k-u1):.5f}, {np.sqrt(k*k-u2):.5f} nm^-1")
print(f"A, B (dimensionless): {m[0,0]:.5f}, {m[0,1]:.5f}")
print(f"C, D (dimensionless): {m[1,0]:.5f}, {m[1,1]:.5f}")
print(f"Determinant, S: {np.linalg.det(m):.6f}, {np.sum(m*m):.5f}")
print(f"N: {n.real:.5f} {n.imag:+.5f} i")
print(f"Q: {Q.real:.5f} {Q.imag:+.5f} i")
rf, rb = amplitude(k, m), amplitude(k, stack_matrix(k, back))
print(f"r film: {rf.real:.5f} {rf.imag:+.5f} i")
print(f"r reversed: {rb.real:.5f} {rb.imag:+.5f} i")
print("q (nm^-1), R film, R reversed, phases and difference (deg):")
for q in table_q:
    rf = amplitude(q / 2, stack_matrix(q / 2, film))
    rb = amplitude(q / 2, stack_matrix(q / 2, back))
    ph = np.angle([rf, rb, rb / rf], deg=True)
    print(f"{q:.1f} {abs(rf)**2:.6f} {abs(rb)**2:.6f} "
          f"{ph[0]:.2f} {ph[1]:.2f} {ph[2]:.2f}")
print(f"Equal phase, dense half-wave: q={q_same[0]:.4f} nm^-1, "
      f"R={R_same[0]:.5f}")
print(f"Equal phase, porous half-wave: q={q_same[1]:.4f} nm^-1, "
      f"R={R_same[1]:.5f}")
print(f"Integral equation, max amplitude error: {err_r:.1e}")
print(f"Integral equation, max R difference: {err_R:.1e}")
print(f"Smooth film, max R difference: {err_smooth_R:.1e}")
print(f"Weak-film error ratio for tenfold weaker U: {weak_ratio:.2f}")
print(f"Strong loss (Im/Re=0.1, dense), max R gap at table q: {strong_loss:.4f}")
print(f"Rough absorption: {sigma_abs_ref:.1f} barn at {lambda_ref:.2f} nm")
print(f"Rough incoherent cross-section: {sigma_inc:.1f} barn")
print(f"Assumed pore correlation length: {pore_xi:.1f} nm")
print(f"Loss density: dense {im1:.2e}, pore part {im_pore:.2e} nm^-2")
print(f"Example losses, max R gap: {loss_gap:.2e}")
print(f"Rough Ni moment: {moment:.1f} Bohr magneton")
print(f"Magnetic scattering length: {b_mag*1e6:.2f} fm")
print(f"Magnetism, max R change: up {magnetic_changes[0]:.4f}, "
      f"down {magnetic_changes[1]:.4f}")
print(f"Substrate rho {rho_sub:.1e} nm^-2, max R gap: {sub_gap:.4f}")
print(f"Front Ni reference {ref_d:.0f} nm, max R gap: {ref_gap:.4f}")
print(f"Angle error {angle_error:.3f} deg, max R gap: {angle_gap:.4f}")
print(f"Gravity energy across film: {gravity_neV:.2e} neV")
print("Scan range for maximum gaps: "
      f"{q_grid[0]:.2f} to {q_grid[-1]:.2f} nm^-1")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Ni lattice parameter, rough: 0.352 nm
Ni nuclear scattering length, rough: 10.3 fm
Dense, porous thickness: 20, 30 nm; filling 0.6
Neutron wavelength: 0.50 nm
Ni number density: 91.71 nm^-3
rho dense, porous: 9.4465e-04, 5.6679e-04 nm^-2
U dense, porous: 0.011871, 0.007122 nm^-2
Dense Ni optical potential: 246.0 neV
Dense Ni critical q: 0.2179 nm^-1
Main example q, k: 0.30, 0.15 nm^-1; angle 0.684 deg
k1, k2: 0.10310, 0.12401 nm^-1
A, B (dimensionless): 0.79578, -0.76212
C, D (dimensionless): 0.29419, 0.97487
Determinant, S: 1.000000, 2.25103
N: -0.46793 +0.17909 i
Q: -1.05632 +1.77066 i
r film: 0.19087 +0.15040 i
r reversed: 0.04168 +0.23940 i
q (nm^-1), R film, R reversed, phases and difference (deg):
0.1 0.998935 0.998935 -125.02 -107.64 17.38
0.2 0.638369 0.638369 -39.57 57.95 97.52
0.3 0.059052 0.059052 38.24 80.12 41.89
0.5 0.007692 0.007692 11.82 52.66 40.84
1.0 0.000043 0.000043 33.18 79.41 46.24
Equal phase, dense half-wave: q=0.3823 nm^-1, R=0.00962
Equal phase, porous half-wave: q=0.2690 nm^-1, R=0.23850
Integral equation, max amplitude error: 3.3e-05
Integral equation, max R difference: 6.7e-16
Smooth film, max R difference: 1.0e-12
Weak-film error ratio for tenfold weaker U: 100.10
Strong loss (Im/Re=0.1, dense), max R gap at table q: 0.1234
Rough absorption: 4.5 barn at 0.18 nm
Rough incoherent cross-section: 5.2 barn
Assumed pore correlation length: 2.0 nm
Loss density: dense 1.62e-07, pore part 2.14e-07 nm^-2
Example losses, max R gap: 3.71e-03
Rough Ni moment: 0.6 Bohr magneton
Magnetic scattering length: 1.62 fm
Magnetism, max R change: up 0.3482, down 0.3757
Substrate rho 2.0e-04 nm^-2, max R gap: 0.0813
Front Ni reference 10 nm, max R gap: 0.6081
Angle error 0.005 deg, max R gap: 0.0553
Gravity energy across film: 5.13e-06 neV
Scan range for maximum gaps: 0.05 to 1.50 nm^-1
ALL CHECKS PASSED
```
